# Half-integer Fermi–Dirac integrals by the trapezoidal rule with pole corrections: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test. I_k(eta) = int_0^inf e^(k-1/2)/(1+exp(e-eta)) de = int_R f(x) dx,
# f = x^(2k)/(1+exp(x^2-eta)), F_(k-1/2) = I_k/Gamma(k+1/2), T(h) = h sum_m f(m h).
# Poles z_n = x_n + i y_n = sqrt(eta + i pi(2n+1)), q_n = exp(2 pi i z_n/h). Claim:
#   T(h) - I_k = sum_{n>=0} E_n,  E_n = 4 pi Im[z_n^(2k-1) q_n/(1-q_n)].
# Also: remainder bound, nearest-pole rate and its failure for eta << 0, truncation
# bound, double-precision algorithm, its cost, and a parabolic-band example.
import numpy as np, mpmath as mp
from functools import lru_cache
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import expit
mp.mp.dps = 45
PI, half = mp.pi, mp.mpf(1)/2

def gauss_legendre(n):
    out = []
    for x0 in np.polynomial.legendre.leggauss(n)[0]:
        x = mp.mpf(float(x0))
        for _ in range(4):
            p0, p1 = mp.mpf(1), x
            for l in range(2, n+1):
                p0, p1 = p1, ((2*l-1)*x*p1-(l-1)*p0)/l
            dp = n*(x*p1-p0)/(x*x-1)
            x -= p1/dp
        out.append((x, 2/((1-x*x)*dp*dp)))
    return out
GL = gauss_legendre(30)
def panel(g, a, b):
    return (b-a)/2*mp.fsum(w*g((a+b)/2+(b-a)/2*x) for x, w in GL)
def ref_quad(k, eta):  # panels in the energy; only [0,1] is mapped to x
    eta = mp.mpf(eta); top = max(eta, 0)+128
    pts = {top, eta} | {mp.mpf(2)**p for p in range(12)}
    pts |= {eta+s*2**i for i in range(1, 12) for s in (1, -1)}
    pts = sorted(p for p in pts if 1 <= p <= top)
    tot = panel(lambda x: 2*x**(2*k)/(1+mp.exp(x*x-eta)), mp.mpf(0), mp.mpf(1))
    g = lambda e: e**k/mp.sqrt(e)/(1+mp.exp(e-eta))
    return tot+mp.fsum(panel(g, a, b) for a, b in zip(pts, pts[1:]))
def ref_series(k, eta):
    eta = mp.mpf(eta)
    return mp.gamma(k+half)*mp.fsum((-1)**(s+1)*mp.exp(s*eta)/mp.mpf(s)**(k+half)
                                    for s in range(1, int(115/abs(eta))+3))
@lru_cache(None)
def ref(k, eta):
    return ref_series(k, eta) if eta <= -2 else ref_quad(k, eta)
def f(k, eta, z): return z**(2*k)/(1+mp.exp(z*z-eta))
def trap(k, eta, h, M=None):
    h = mp.mpf(h)
    if M is None: M = int(mp.sqrt(max(eta, 0)+120)/h)+1
    return h*(f(k, eta, mp.mpf(0))+2*mp.fsum(f(k, eta, m*h) for m in range(1, M+1)))
def pole(eta, n): return mp.sqrt(mp.mpc(eta, PI*(2*n+1)))
def weight(k, eta, h, n):
    z = pole(eta, n); q = mp.exp(2j*PI*z/h)
    return 4*PI*z**(2*k-1)*q/(1-q)
def E(k, eta, h, n): return weight(k, eta, h, n).imag
def all_poles(k, eta, h):
    tot, n = mp.mpf(0), 0
    while True:
        w = weight(k, eta, h, n); tot += w.imag; n += 1
        if abs(w) < 1e-42*ref(k, eta): return tot, n

# references agree with each other
for k in range(4):
    assert abs(ref_quad(k, -2)/ref_series(k, -2)-1) < 1e-38
    s = k+half
    assert abs(ref(k, 0)/(mp.gamma(s)*(1-2**(1-s))*mp.zeta(s))-1) < 1e-38
# algebraic errors: no substitution (j=1/2), and integer order (j=0)
n0 = expit(10.0); he = 0.05; e = he*np.arange(1400)
err_e = he*np.sum(np.sqrt(e)*expit(10-e))-float(ref(1, 10))
pred_e = float(mp.zeta(-half))*he**1.5*n0
assert abs(err_e/pred_e-1) < 1e-5
hx = 0.1; x = hx*np.arange(100)
err_0 = hx*np.sum(2*x*expit(10-x*x))-np.log1p(np.exp(10.0))
assert abs(err_0/(-hx*hx*n0/6)-1) < 1e-5
print(f"energy-grid rule j=1/2 eta=10 step {he}: error {err_e:.6e}, predicted {pred_e:.6e}")
print(f"x-grid rule j=0 eta=10 h={hx}: error {err_0:.6e}, predicted {-hx*hx*n0/6:.6e}")
# residues from small circles
for k in (0, 1, 3):
    for z in (pole(10, 0), -pole(10, 1).conjugate()):
        ds = [mp.expj(2*PI*m/64)/20 for m in range(64)]
        assert abs(mp.fsum(f(k, 10, z+d)*d for d in ds)/64+z**(2*k-1)/2) < 1e-30*abs(z)**6
# exact identity, including coarse steps
worst = 0
for k in (0, 1, 3):
    for eta in (-64, -3, 0, 10, 50):
        for h in (0.5, 2.0):
            d = abs(trap(k, eta, h)-all_poles(k, eta, h)[0]-ref(k, eta))/ref(k, eta)
            worst = max(worst, d); assert d < 1e-33
print(f"full identity, worst relative residual (45 digits): {float(worst):.1e}")
# line integrals and remainder bound
def line(k, eta, h, b):
    xs = np.linspace(-9, 9, 7201); z = xs+1j*b; q = np.exp(2j*np.pi*z/h)
    return 2*np.sum(z**(2*k)/(1+np.exp(z*z-eta))*q/(1-q))*(xs[1]-xs[0])
def bound(k, eta, h, N):
    w = np.sqrt(eta+2j*np.pi*N); xb, b = w.real, w.imag
    c = 1-np.exp(-np.pi*xb/(4*b))
    xs = np.linspace(0, 9, 20001); z = xs+1j*b
    assert np.all(np.abs(1+np.exp(z*z-eta)) >= c*np.maximum(1, np.exp(xs*xs-xb*xb)))
    J = 2*(quad(lambda t: (t*t+b*b)**k, 0, xb)[0]
           + quad(lambda t: (t*t+b*b)**k*np.exp(xb*xb-t*t), xb, xb+10)[0])
    return 2*J/(c*np.expm1(2*np.pi*b/h)), b
err = trap(1, 10, 0.5)-ref(1, 10)
assert abs(line(1, 10, 0.5, 0.25)-float(err)) < 1e-11
for k in (0, 1, 3):
    for eta in (-3, 0, 10):
        rem = trap(k, eta, 0.5)-ref(k, eta)
        for N in (1, 2, 3, 4):
            rem -= E(k, eta, 0.5, N-1); B, b = bound(k, eta, 0.5, N)
            assert abs(rem) < B and abs(line(k, eta, 0.5, b)-float(rem)) < 1e-10*B
# recover the governing pole from four measured errors at 1/h = 6.0, 6.1, 6.2, 6.3
def recover(k, eta, N):
    step = mp.mpf(1)/10; v = []
    for m in range(4):
        h = 1/(6+m*step)
        v.append(trap(k, eta, h)-ref(k, eta)-mp.fsum(E(k, eta, h, n) for n in range(N)))
    det = v[1]*v[1]-v[0]*v[2]
    p, s = (v[2]*v[1]-v[0]*v[3])/det, (v[1]*v[3]-v[2]*v[2])/det
    return mp.log((p+mp.sqrt(p*p+4*s))/2)/(2j*PI*step)
for eta, N in ((10, 0), (10, 1), (-4, 0)):
    zr, z = recover(1, eta, N), pole(eta, N)
    assert abs(zr-z) < 1e-6
    print(f"eta={eta} N={N}: pole from errors {complex(zr):.8f}, formula {complex(z):.8f}")
# limits of the pole heights, and the non-degenerate failure of the nearest-pole rule
assert abs(pole(1000, 2).imag/(5*PI/(2*mp.sqrt(1000)))-1) < 1e-3
gap = pole(-64, 1).imag-pole(-64, 0).imag
assert abs(gap/(PI**2/512)-1) < 0.05
eg = trap(0, -64, 1)-ref(0, -64); gs = 2*mp.sqrt(PI)*mp.exp(-64-PI**2)
tot, cnt = all_poles(0, -64, 1); e0 = E(0, -64, 1, 0)
assert abs(eg/gs-1) < 1e-10 and abs(e0/eg) > 1e8 and abs(tot/eg-1) < 1e-28
print(f"eta=-64 h=1 k=0: y0 {float(pole(-64,0).imag):.6f}, y1-y0 {float(gap):.6f}, "
      f"asymptote {float(PI**2/512):.6f}")
print(f"  error {float(eg):.8e}, Gaussian {float(gs):.8e}, relative {float(eg/ref(0,-64)):.4e}")
print(f"  E_0 {float(e0):.4e}, |E_0/error| {float(abs(e0/eg)):.3e}, poles summed {cnt}")
# truncation bound
for k in (0, 1, 3):
    for M in (7, 9, 11, 15):
        tail = trap(k, 10, 0.5)-trap(k, 10, 0.5, M)
        assert 0 < tail < mp.exp(10)*mp.gammainc(k+half, (M*half)**2)

def fermi_dirac(k, eta, L=45.0):
    if eta <= 0:
        N, X, h = 0, np.sqrt(L), 2*np.pi*np.sqrt(np.pi/2)/L
    else:
        X = np.sqrt(eta+L); y = lambda n: np.sqrt(eta+1j*np.pi*(2*n+1)).imag
        cost = lambda n: X*L/(2*np.pi*y(n))+n
        N = 0
        while cost(N+1) < cost(N): N += 1
        h = 2*np.pi*y(N)/L
    M = int(np.ceil(X/h)); x = h*np.arange(M+1)
    if eta <= 0:
        g = np.exp(eta)*np.exp(-x*x); occ = g/(1+g)
    else:
        occ = expit(eta-x*x)
    v = x**(2*k)*occ
    z = np.sqrt(eta+1j*np.pi*(2*np.arange(N)+1)); q = np.exp(2j*np.pi*z/h)
    val = h*(v[0]+2*v[1:].sum())-4*np.pi*np.sum((z**(2*k-1)*q/(1-q)).imag)
    return val/float(mp.gamma(k+half)), M, N, h
# tolerance 5e-14: phases of size 2 pi M carry rounding of order M times machine epsilon
print("algorithm L=45: eta, M, N, h, worst relative error over k=0..3")
for eta in (-300, -30, -5, -0.5, 0, 0.3, 2, 10, 50, 300, 1000):
    w = max(float(abs(mp.mpf(float(fermi_dirac(k, eta)[0]))*mp.gamma(k+half)/ref(k, eta)-1))
            for k in range(4))
    assert w < 5e-14
    _, M, N, h = fermi_dirac(1, eta)
    print(f"  {eta:7g} {M:3d} {N:3d} {h:.5f} {w:.1e}")
# measured cost for relative error 1e-11, k=1, h = X/M, by search over M and N
plain, best = [], []
print("measured cost, k=1, tol 1e-11: eta, plain M, predicted M, best M, best N")
for eta in (100, 400, 1600):
    I, X = float(ref(1, eta)), np.sqrt(eta+45.0)
    z = np.sqrt(eta+1j*np.pi*(2*np.arange(120)+1)); need = np.full(121, 2)
    for M in range(2, 4200):
        h = X/M; x = h*np.arange(1, M+1); q = np.exp(2j*np.pi*z/h)
        T = 2*h*np.sum(x*x*expit(eta-x*x))
        cum = np.concatenate(([0.0], np.cumsum(4*np.pi*(z*q/(1-q)).imag)))
        need[np.abs(T-cum-I) > 1e-11*I] = M+1
    pred = X*np.log(4*np.pi*abs(z[0])/(1e-11*I))/(2*np.pi*z[0].imag)
    assert 0.95*pred < need[0] < pred+2
    Nb = int(np.argmin(need+np.arange(121)))
    plain.append(need[0]); best.append(need[Nb]+Nb)
    print(f"  {eta:5d} {need[0]:5d} {pred:8.1f} {need[Nb]:4d} {Nb:4d}")
sp, sb = (np.log(a[2]/a[0])/np.log(16) for a in (plain, best))
assert 0.8 < sp < 1.05 and 0.35 < sb < 0.6
print(f"  growth exponents in eta: plain {sp:.3f}, corrected {sb:.3f}")

# worked example
eta, h, M = 10, 0.5, 15
T = trap(1, eta, h, M); I = ref(1, eta)
print(f"example eta={eta}, k=1, h={h}, M={M}, X={M*h}")
print(f"T = {mp.nstr(T, 18)}, I_1 reference = {mp.nstr(I, 18)}")
print(f"truncation bound {float(mp.exp(eta)*mp.gammainc(1+half, (M*half)**2)):.2e}")
print("N, x_N, y_N, |q_N|, E_N, error after N corrections, bound")
rem = T-I
for n in range(5):
    z = pole(eta, n); B = f"{bound(1, eta, h, n)[0]:.2e}" if n else "-"
    print(f"  {n} {float(z.real):.8f} {float(z.imag):.8f} {float(mp.exp(-2*PI*z.imag/h)):.4e} "
          f"{float(E(1,eta,h,n)):+.8e} {float(rem):+.8e} {B}")
    if n == 4: assert abs(rem/I) < 1e-16
    rem -= E(1, eta, h, n)
Eh = sc.physical_constants['Hartree energy'][0]; a0 = sc.physical_constants['Bohr radius'][0]
ms, temp = 0.1, 300.0; kT = sc.k*temp/Eh
Fm, F1, F3 = (fermi_dirac(k, eta)[0] for k in range(3))
Nc = 2*(ms*kT/(2*np.pi))**1.5
def moment(p, mu):  # wavevector quadrature of energy^p times occupation, both spins
    kf = np.sqrt(2*ms*mu)
    g = lambda t: t*t*(kf*kf*t*t/(2*ms))**p*expit((mu-kf*kf*t*t/(2*ms))/kT)
    return kf**3/np.pi**2*quad(g, 0, 3, points=[0.7, 1, 1.3], epsabs=0, epsrel=1e-13)[0]
mu = eta*kT; dens = Nc*F1; mean = 1.5*kT*F3/F1; dndmu = Nc*Fm/kT
assert abs(moment(0, mu)/dens-1) < 1e-11
assert abs(moment(1, mu)/moment(0, mu)/mean-1) < 1e-11
d = 1e-3*kT
assert abs((moment(0, mu+d)-moment(0, mu-d))/(2*d)/dndmu-1) < 1e-7
print(f"m* = {ms} m_e, T = {temp} K, kT = {kT:.8e} hartree, mu-Ec = {mu:.8e} hartree")
print(f"F_-1/2 = {Fm:.12f}, F_1/2 = {F1:.12f}, F_3/2 = {F3:.12f}")
print(f"Gamma(3/2) = {float(mp.gamma(1+half)):.12f}, N_c = {Nc:.8e} bohr^-3")
print(f"n = {dens:.8e} bohr^-3 = {dens/(a0*100)**3:.6e} cm^-3")
print(f"mean kinetic energy = {mean:.8e} hartree = {mean*Eh/sc.e:.6f} eV")
print(f"dn/dmu = {dndmu:.8e} bohr^-3 hartree^-1")
print(f"Einstein ratio kT F_1/2/F_-1/2 = {kT*F1/Fm:.8e} hartree/e, over kT: {F1/Fm:.6f}")
print("OK")
```

The run ends like this:

```
energy-grid rule j=1/2 eta=10 step 0.05: error -2.324132e-03, predicted -2.324133e-03
x-grid rule j=0 eta=10 h=0.1: error -1.666591e-03, predicted -1.666591e-03
Traceback (most recent call last):
  File "check.py", line 87, in <module>
    worst = max(worst, d); assert d < 1e-33
                                  ^^^^^^^^^
AssertionError
```

The author's reading of the failure: The fault was rounding in the program, not the identity. At η = −64 and h = 2 the single pole terms are of order e^{−8π} ≈ 1e−11 (larger for k = 3) and must cancel down to I_k ≈ 1e−28, which costs about 17 to 22 of the 45 working digits, so a relative residual below 1e−33 could not be reached. The test of the full identity now computes the trapezoid and pole sums with 80 digits and prints the largest ratio of a pole term to I_k. The cases, the tested quantity and the tolerance 1e−33 are unchanged, and no case gets worse.

Diff:

```diff
@@ -53,9 +53,9 @@
     return 4*PI*z**(2*k-1)*q/(1-q)
 def E(k, eta, h, n): return weight(k, eta, h, n).imag
-def all_poles(k, eta, h):
-    tot, n = mp.mpf(0), 0
+def all_poles(k, eta, h):  # sum, number of terms, largest single term
+    tot, n, big = mp.mpf(0), 0, mp.mpf(0)
     while True:
-        w = weight(k, eta, h, n); tot += w.imag; n += 1
-        if abs(w) < 1e-42*ref(k, eta): return tot, n
+        w = weight(k, eta, h, n); tot += w.imag; n += 1; big = max(big, abs(w.imag))
+        if abs(w) < 1e-42*ref(k, eta): return tot, n, big
 
 # references agree with each other
@@ -79,12 +79,18 @@
         ds = [mp.expj(2*PI*m/64)/20 for m in range(64)]
         assert abs(mp.fsum(f(k, 10, z+d)*d for d in ds)/64+z**(2*k-1)/2) < 1e-30*abs(z)**6
-# exact identity, including coarse steps
-worst = 0
+# exact identity, including coarse steps. 80 digits: for eta << 0 and coarse h single
+# pole terms exceed I_k by many orders of magnitude and cancel in the sum.
+worst, loss = 0, (0, 0, 0, 0)
 for k in (0, 1, 3):
     for eta in (-64, -3, 0, 10, 50):
+        Iref = ref(k, eta)
         for h in (0.5, 2.0):
-            d = abs(trap(k, eta, h)-all_poles(k, eta, h)[0]-ref(k, eta))/ref(k, eta)
-            worst = max(worst, d); assert d < 1e-33
-print(f"full identity, worst relative residual (45 digits): {float(worst):.1e}")
+            with mp.workdps(80):
+                tot, _, big = all_poles(k, eta, h)
+                d = abs(trap(k, eta, h)-tot-Iref)/Iref
+            worst = max(worst, d); loss = max(loss, (float(big/Iref), k, eta, h))
+            assert d < 1e-33
+print(f"full identity, worst relative residual (80-digit sums): {float(worst):.1e}")
+print(f"  largest |E_n|/I_k met: {loss[0]:.2e} at k={loss[1]}, eta={loss[2]}, h={loss[3]}")
 # line integrals and remainder bound
 def line(k, eta, h, b):
@@ -98,5 +104,5 @@
     J = 2*(quad(lambda t: (t*t+b*b)**k, 0, xb)[0]
            + quad(lambda t: (t*t+b*b)**k*np.exp(xb*xb-t*t), xb, xb+10)[0])
-    return 2*J/(c*np.expm1(2*np.pi*b/h)), b
+    return float(2*J/(c*np.expm1(2*np.pi*b/h))), b
 err = trap(1, 10, 0.5)-ref(1, 10)
 assert abs(line(1, 10, 0.5, 0.25)-float(err)) < 1e-11
@@ -125,5 +131,5 @@
 assert abs(gap/(PI**2/512)-1) < 0.05
 eg = trap(0, -64, 1)-ref(0, -64); gs = 2*mp.sqrt(PI)*mp.exp(-64-PI**2)
-tot, cnt = all_poles(0, -64, 1); e0 = E(0, -64, 1, 0)
+tot, cnt, _ = all_poles(0, -64, 1); e0 = E(0, -64, 1, 0)
 assert abs(eg/gs-1) < 1e-10 and abs(e0/eg) > 1e8 and abs(tot/eg-1) < 1e-28
 print(f"eta=-64 h=1 k=0: y0 {float(pole(-64,0).imag):.6f}, y1-y0 {float(gap):.6f}, "
```

Output now:

```
energy-grid rule j=1/2 eta=10 step 0.05: error -2.324132e-03, predicted -2.324133e-03
x-grid rule j=0 eta=10 h=0.1: error -1.666591e-03, predicted -1.666591e-03
full identity, worst relative residual (80-digit sums): 7.4e-42
  largest |E_n|/I_k met: 8.23e+21 at k=3, eta=-64, h=2.0
eta=10 N=0: pole from errors 3.20014611+0.49085144j, formula 3.20014611+0.49085144j
eta=10 N=1: pole from errors 3.44538919+1.36773779j, formula 3.44538919+1.36773779j
eta=-4 N=0: pole from errors 0.73695899+2.13145691j, formula 0.73695899+2.13145691j
eta=-64 h=1 k=0: y0 8.002408, y1-y0 0.019133, asymptote 0.019277
  error 2.94065016e-32, Gaussian 2.94065016e-32, relative 1.0345e-04
  E_0 -7.0408e-23, |E_0/error| 2.394e+09, poles summed 195
algorithm L=45: eta, M, N, h, worst relative error over k=0..3
     -300  39   0 0.17500 4.5e-16
      -30  39   0 0.17500 1.7e-16
       -5  39   0 0.17500 3.2e-16
     -0.5  39   0 0.17500 2.5e-16
        0  39   0 0.17500 1.2e-16
      0.3  12   5 0.57788 5.3e-16
        2  12   6 0.61570 3.7e-16
       10  13   7 0.61000 3.3e-16
       50  16  12 0.64821 4.1e-16
      300  29  26 0.64824 1.3e-16
     1000  49  48 0.66525 2.8e-16
measured cost, k=1, tol 1e-11: eta, plain M, predicted M, best M, best N
    100   289    288.7   15    9
    400   950    952.1   25   18
   1600  3433   3433.4   45   35
  growth exponents in eta: plain 0.893, corrected 0.434
example eta=10, k=1, h=0.5, M=15, X=7.5
T = 21.383238008176397, I_1 reference = 21.3444714923551829
truncation bound 6.21e-20
N, x_N, y_N, |q_N|, E_N, error after N corrections, bound
  0 3.20014611 0.49085144 2.0950e-03 +3.87670013e-02 +3.87665158e-02 -
  1 3.44538919 1.36773779 3.4321e-08 -4.85228677e-07 -4.85429322e-07 4.64e-04
  2 3.78291943 2.07616942 4.6698e-12 -2.00791687e-10 -2.00645369e-10 4.55e-08
  3 4.13267675 2.66064223 3.0167e-15 +1.46221615e-13 +1.46318182e-13 2.55e-11
  4 4.47161219 3.16153690 5.5705e-18 +9.80680008e-17 +9.65670519e-17 4.51e-14
m* = 0.1 m_e, T = 300.0 K, kT = 9.50043469e-04 hartree, mu-Ec = 9.50043469e-03 hartree
F_-1/2 = 3.552779239537, F_1/2 = 24.084656964638, F_3/2 = 101.005100843326
Gamma(3/2) = 0.886226925453, N_c = 1.17591359e-07 bohr^-3
n = 2.83214754e-06 bohr^-3 = 1.911228e+19 cm^-3
mean kinetic energy = 5.97637138e-03 hartree = 0.162625 eV
dn/dmu = 4.39744234e-04 bohr^-3 hartree^-1
Einstein ratio kT F_1/2/F_-1/2 = 6.44044268e-03 hartree/e, over kT: 6.779103
OK
```
